# Uniform Injection as an Upper Bound on Planar Contact Resistance: a program that tests the result

```python
"""Upper bound on the resistance of a planar ohmic contact.

Result under test, for a thin uniform sheet below an equipotential metal:
    R_int + R_sh/3 - gap_max <= R < R_int + R_sh/3
    R_int = rho_c/(w L), R_sh = R_s L/w, gap_max = R_s^2 L^3/(45 rho_c w)
rho_c: specific interface resistance (ohm cm2); R_s: sheet resistance beneath
the contact (ohm per square); L, w: contact length and width (cm).
L_T = sqrt(rho_c/R_s) is the transfer length and u = L/L_T.
The upper bound is the dissipation of uniform injection at unit current.
R itself is computed from resistor networks obeying Kirchhoff's laws.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

UM = 1e-4  # one micrometre in cm


def ladder_resistance(rho_c, R_s, L, w, cells=4000):
    """Series-parallel reduction of the sheet/interface ladder, rear to front."""
    h = L / cells
    shunt = w * h / rho_c
    link = R_s * h / w
    branch = float("inf")  # no current leaves through the rear edge
    for _ in range(cells):
        node = 1 / (shunt + 1 / branch)
        branch = node + link
    return node + link / 2


def uniform_bound(rho_c, R_s, L, w):
    return rho_c / (w * L) + R_s * L / (3 * w)


def node_potentials(a, b, g, source):
    """Kirchhoff solution; the last node is grounded, source is in amperes."""
    n = len(source)
    rows = np.concatenate([a, b, a, b])
    cols = np.concatenate([a, b, b, a])
    vals = np.concatenate([g, g, -g, -g])
    matrix = coo_matrix((vals, (rows, cols)), shape=(n, n)).tocsc()
    return spsolve(matrix[:-1, :-1], source[:-1])


def thick_layer_resistance(rho_c, R_s, L, w, t, h):
    """Two-dimensional layer with an access region, whose resistance is removed."""
    n_contact, n_access = round(L / h), round(0.6 * UM / h)
    nx, ny = n_contact + n_access, round(t / h)
    rho_b = R_s * t
    index = np.arange(nx * ny).reshape(nx, ny)
    metal = nx * ny
    top = index[:n_contact, -1]
    a = np.concatenate([index[:-1].ravel(), index[:, :-1].ravel(), top])
    b = np.concatenate([index[1:].ravel(), index[:, 1:].ravel(),
                        np.full(n_contact, metal)])
    g = np.full(len(a), w / rho_b)
    g[-n_contact:] = w * h / (rho_c + rho_b * h / 2)
    source = np.zeros(metal + 1)
    source[index[-1]] = 1 / ny
    V = node_potentials(a, b, g, source)
    return (V[index[-1]].mean() + rho_b * h / (2 * w * t)
            - R_s * n_access * h / w)


def resistive_metal_resistance(rho_c, R_s, R_m, L, w, cells=800):
    """Two rails; current enters the sheet in front, leaves the metal at the rear."""
    h = L / cells
    sheet, metal = np.arange(cells), cells + np.arange(cells)
    a = np.concatenate([sheet[:-1], metal[:-1], sheet, metal[:1]])
    b = np.concatenate([sheet[1:], metal[1:], metal, [2 * cells]])
    g = np.concatenate([np.full(cells - 1, w / (R_s * h)),
                        np.full(cells - 1, w / (R_m * h)),
                        np.full(cells, w * h / rho_c), [2 * w / (R_m * h)]])
    source = np.zeros(2 * cells + 1)
    source[cells - 1] = 1.0
    V = node_potentials(a, b, g, source)
    return V[cells - 1] + R_s * h / (2 * w)


# Bound, size of the gap and closed form, in units with rho_c = R_s = w = 1
for u in (0.1, 0.3, 0.7, 1.0, 2.0, 5.0):
    R_net = ladder_resistance(1, 1, u, 1)
    gap = uniform_bound(1, 1, u, 1) - R_net
    assert 0 < gap < u**3 / 45
    assert abs(R_net * np.tanh(u) - 1) < 2e-6  # ladder error of order (u/cells)^2
    if u == 0.1:
        short_gap_ratio = gap / (u**3 / 45)
        assert 0.99 < short_gap_ratio < 1

# Worked example: rough typical values for an alloyed contact on n-InP
T = 300.0
density, mobility = 5e18, 1500.0
t, w, L = 0.2 * UM, 10 * UM, 1 * UM
rho_c = 1e-6
current = 1e-4
R_s = 1 / (const.e * density * mobility * t)
L_T = np.sqrt(rho_c / R_s)
u = L / L_T
R = ladder_resistance(rho_c, R_s, L, w)
bound = uniform_bound(rho_c, R_s, L, w)
gap_max = R_s**2 * L**3 / (45 * rho_c * w)
assert bound - gap_max < R < bound


# Thomson's principle: excess dissipation equals that of the current difference
def dissipation(i, di):
    """Resistance units; s = x/L runs from rear to front, unit total current."""
    return quad(lambda s: R_s * L / w * i(s)**2
                + rho_c / (w * L) * di(s)**2, 0, 1, epsabs=1e-11)[0]


def true_i(s):
    return np.sinh(u * s) / np.sinh(u)


def true_di(s):
    return u * np.cosh(u * s) / np.sinh(u)


assert abs(dissipation(true_i, true_di) / R - 1) < 1e-6
for k, amp in ((1, 0.0), (1, 0.3), (1, -0.3), (2, 0.2), (3, -0.1)):
    def trial(s):
        return s + amp * np.sin(k * np.pi * s)

    def dtrial(s):
        return 1 + amp * k * np.pi * np.cos(k * np.pi * s)

    excess = dissipation(trial, dtrial) - R
    difference = dissipation(lambda s: trial(s) - true_i(s),
                             lambda s: dtrial(s) - true_di(s))
    assert excess > 0 and abs(excess - difference) < 1e-5
# A trial with a fifth of the current leaking through the rear edge is not allowed
leaky = dissipation(lambda s: 0.2 + 0.8 * s, lambda s: 0.8)
assert leaky < R

# Finite thickness: between the sheet model and the corrected upper bound
thick = {}
for length in (0.2 * UM, L):
    R_sheet = ladder_resistance(rho_c, R_s, length, w)
    fine = thick_layer_resistance(rho_c, R_s, length, w, t, 0.005 * UM)
    coarse = thick_layer_resistance(rho_c, R_s, length, w, t, 0.01 * UM)
    simple = uniform_bound(rho_c, R_s, length, w)
    extra = R_s * t**2 / (3 * w * length)
    assert abs(fine - coarse) < 0.002
    assert R_sheet < fine < simple + extra
    assert fine > simple  # the uncorrected bound fails for a real thickness
    thick[length] = (R_sheet, simple, fine, simple + extra)

# Depletion beneath the metal
band_bending, eps_r = 0.4, 12.5
eps = eps_r * const.epsilon_0 / 100  # F/cm
W = np.sqrt(2 * eps * band_bending / (const.e * density))
drop = quad(lambda x: const.e * density * x / eps, 0, W)[0]
assert abs(drop / band_bending - 1) < 1e-9
R_s_dep = R_s / (1 - W / t)
R_dep = ladder_resistance(rho_c, R_s_dep, L, w)
bound_dep = uniform_bound(rho_c, R_s_dep, L, w)
assert R_dep < bound_dep

# Metal resistance, interface voltage and lateral field
R_m = 0.1
R_metal = resistive_metal_resistance(rho_c, R_s, R_m, L, w)
assert R < R_metal < bound + R_m * L / (3 * w)
front_drop = current * R
thermal = const.k * T / const.e
field = R_s * current / w

print(f"Temperature: {T:.0f} K")
print(f"Electron density: {density:.1e} cm^-3")
print(f"Mobility: {mobility:.0f} cm2/Vs")
print(f"Layer thickness: {t / UM * 1000:.0f} nm")
print(f"Specific interface resistance: {rho_c:.1e} ohm cm2")
print(f"Contact width: {w / UM:.1f} um")
print(f"Contact length: {L / UM:.1f} um")
print(f"Sheet resistance: {R_s:.2f} ohm per square")
print(f"Transfer length: {L_T / UM:.3f} um")
print(f"u = L/L_T: {u:.4f}")
print(f"Interface resistance: {rho_c / (w * L):.3f} ohm")
print(f"Sheet resistance beneath, whole: {R_s * L / w:.3f} ohm")
print(f"One third of it: {R_s * L / (3 * w):.3f} ohm")
print(f"Upper bound: {bound:.4f} ohm")
print(f"Contact resistance, ladder: {R:.4f} ohm")
print(f"Contact resistance, coth formula: {R_s * L_T / w / np.tanh(u):.4f} ohm")
print(f"Gap, bound minus resistance: {bound - R:.4f} ohm")
print(f"Largest gap allowed by theory: {gap_max:.4f} ohm")
print(f"Leaky, forbidden trial gives: {leaky:.3f} ohm")
print(f"Gap/(u^3/45) in reduced units at u = 0.1: {short_gap_ratio:.5f}")
print("Length (um), u, R (ohm), bound (ohm), (R-R_int)/(R_sh/3), 1-u^2/15:")
for length_um in (0.2, 0.5, 1.0, 2.0, 5.0):
    length = length_um * UM
    R_l = ladder_resistance(rho_c, R_s, length, w)
    b_l = uniform_bound(rho_c, R_s, length, w)
    share = (R_l - rho_c / (w * length)) / (R_s * length / (3 * w))
    floor = 1 - (length / L_T)**2 / 15
    assert floor < share < 1
    print(f"  {length_um:.1f}  {length / L_T:.4f}  {R_l:.4f}  {b_l:.4f}"
          f"  {share:.4f}  {floor:.4f}")
print("Thick layer: length (um), sheet R, sheet bound, 2D R, 2D bound (ohm):")
for length, row in thick.items():
    print(f"  {length / UM:.1f}  " + "  ".join(f"{v:.4f}" for v in row))
print(f"Band bending assumed: {band_bending:.2f} V")
print(f"Relative permittivity assumed: {eps_r:.1f}")
print(f"Depletion width: {W / UM * 1000:.1f} nm")
print(f"Sheet resistance with depletion: {R_s_dep:.2f} ohm per square")
print(f"Contact resistance with depletion: {R_dep:.4f} ohm")
print(f"Upper bound with depletion: {bound_dep:.4f} ohm")
print(f"Metal sheet resistance assumed: {R_m:.2f} ohm per square")
print(f"Resistance added by the metal: {R_metal - R:.4f} ohm")
print(f"Current: {current * 1000:.2f} mA")
print(f"Interface voltage at front edge: {front_drop * 1000:.3f} mV")
print(f"Thermal voltage kT/q: {thermal * 1000:.2f} mV")
print(f"Ratio of these voltages: {front_drop / thermal:.4f}")
print(f"Largest lateral field in sheet: {field:.2f} V/cm")
print("OK")
```

It prints:

```
Temperature: 300 K
Electron density: 5.0e+18 cm^-3
Mobility: 1500 cm2/Vs
Layer thickness: 200 nm
Specific interface resistance: 1.0e-06 ohm cm2
Contact width: 10.0 um
Contact length: 1.0 um
Sheet resistance: 41.61 ohm per square
Transfer length: 1.550 um
u = L/L_T: 0.6451
Interface resistance: 10.000 ohm
Sheet resistance beneath, whole: 4.161 ohm
One third of it: 1.387 ohm
Upper bound: 11.3870 ohm
Contact resistance, ladder: 11.3500 ohm
Contact resistance, coth formula: 11.3500 ohm
Gap, bound minus resistance: 0.0370 ohm
Largest gap allowed by theory: 0.0385 ohm
Leaky, forbidden trial gives: 8.120 ohm
Gap/(u^3/45) in reduced units at u = 0.1: 0.99900
Length (um), u, R (ohm), bound (ohm), (R-R_int)/(R_sh/3), 1-u^2/15:
  0.2  0.1290  50.2771  50.2774  0.9989  0.9989
  0.5  0.3225  20.6887  20.6935  0.9931  0.9931
  1.0  0.6451  11.3500  11.3870  0.9733  0.9723
  2.0  1.2901  7.5080  7.7740  0.9041  0.8890
  5.0  3.2253  6.4710  8.9350  0.6447  0.3065
Thick layer: length (um), sheet R, sheet bound, 2D R, 2D bound (ohm):
  0.2  50.2771  50.2774  50.5225  50.5548
  1.0  11.3500  11.3870  11.4041  11.4425
Band bending assumed: 0.40 V
Relative permittivity assumed: 12.5
Depletion width: 10.5 nm
Sheet resistance with depletion: 43.92 ohm per square
Contact resistance with depletion: 11.4228 ohm
Upper bound with depletion: 11.4640 ohm
Metal sheet resistance assumed: 0.10 ohm per square
Resistance added by the metal: 0.0035 ohm
Current: 0.10 mA
Interface voltage at front edge: 1.135 mV
Thermal voltage kT/q: 25.85 mV
Ratio of these voltages: 0.0439
Largest lateral field in sheet: 4.16 V/cm
OK
```
